# Median switching field under a linear ramp with Merz-law hazard: a program that tests the result

```python
# RESULT UNDER TEST
# Independent regions switch once with hazard exp(-Ea/E)/tau0 while E = r*t.
# The median field Em obeys, with u = Ea/Em and E1, E2 exponential integrals,
#   Em*exp(-u) - Ea*E1(u) = r*tau0*ln(2),   equivalently   E2(u)/u = exp(-L),
#   L = ln(Ea/(r*tau0*ln 2)).   Slow ramp: u + 2 ln u = L, relative field error < 2/u^2.
# Ea: activation field, tau0: shortest waiting time, r: ramp rate.
# Fields are in MV/cm and times in s unless a name says otherwise.
import numpy as np
from math import exp, log, sqrt
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import exp1, expn, lambertw

MV_PER_CM = 1e8  # V/m
Ea, tau0, ramp = 12.0, 1e-9, 1e4
rng = np.random.default_rng(12345)


def log_ratio(activation, rate, switched=0.5):
    return log(activation / (rate * tau0 * -log(1 - switched)))


def exact_u(L):
    return brentq(lambda u: log(expn(2, u) / u) + L, 1e-8, 600, xtol=1e-13)


def leading_u(L):
    return 2 * lambertw(0.5 * exp(L / 2)).real


def median_field(activation, rate, switched=0.5):
    return activation / exact_u(log_ratio(activation, rate, switched))


def scaled_integral(u):
    """exp(u) times the integral of exp(-1/x) from 0 to 1/u, by quadrature."""
    return quad(lambda x: exp(u - 1 / x), 0, 1 / u,
                epsabs=0, epsrel=1e-10, limit=200)[0]


def quadrature_u(L):
    return brentq(lambda u: log(scaled_integral(u)) - u + L, 0.05, 300, xtol=1e-12)


# Closed form of the accumulated hazard, and bounds on its correction factor J
for u in (0.3, 1.0, 3.0, 10.0, 40.0):
    direct = scaled_integral(u) * exp(-u)
    assert abs((exp(-u) / u - exp1(u)) / direct - 1) < 1e-8
    assert abs(expn(2, u) / u / direct - 1) < 1e-8
    J_direct = quad(lambda s: exp(-s) / (1 + s / u)**2, 0, np.inf,
                    epsabs=1e-12, epsrel=1e-10)[0]
    assert abs(J_direct / (u**2 * scaled_integral(u)) - 1) < 1e-7
    assert max(1 - 2 / u, (1 + 1 / u)**-2) < J_direct < 1

# Slow-ramp equation against roots found from the hazard integral itself
for L in (5.0, 8.0, 14.0, 30.0, 60.0, 100.0, 200.0):
    u, v = quadrature_u(L), leading_u(L)
    assert abs(v + 2 * log(v) - L) < 1e-9
    assert abs(exact_u(L) - u) < 1e-7
    assert 0 < v - u < 2 / u
    assert 0 < 1 - u / v < 2 / u**2
    if L >= 60:
        explicit = L - 2 * log(L) + (4 * log(L) - 2) / L
        assert 0 < u - explicit < 4 * (log(L) / L)**2
u = quadrature_u(100.0)
next_coefficient = (100.0 - u - 2 * log(u) - 2 / u) * u**2
assert abs(next_coefficient + 4) < 0.3  # remaining part falls as 15/u

# Worked example
L = log_ratio(Ea, ramp)
u = exact_u(L)
Em = Ea / u
v = leading_u(L)
J = u * exp(u) * expn(2, u)
refined = brentq(lambda w: w + 2 * log(w) + 2 / w - L, 1, 100)
explicit = L - 2 * log(L) + (4 * log(L) - 2) / L
whole_ramp = lambertw(exp(L)).real
quarter = median_field(Ea, ramp, 0.25)
three_quarter = median_field(Ea, ramp, 0.75)
slope = J / u
density = 0.5 * log(2) * u**2 / (J * Ea)

# Local exponent and density from finite differences of quadrature results
step = 1e-3
slope_fd = -(log(quadrature_u(L - step)) - log(quadrature_u(L + step))) / (2 * step)
assert abs(slope_fd / slope - 1) < 1e-5


def survival_quadrature(E):
    return exp(-Ea * scaled_integral(Ea / E) * exp(-Ea / E) / (ramp * tau0))


density_fd = (survival_quadrature(Em - 1e-4) - survival_quadrature(Em + 1e-4)) / 2e-4
assert abs(density_fd / density - 1) < 1e-5

# Share of the hazard gathered in the last field interval Em^2/Ea
window = Em**2 / Ea
last_share = 1 - log(survival_quadrature(Em - window)) / log(survival_quadrature(Em))
assert last_share > 0.5

# Random switching trials that use only the hazard and the ramp
regions = 400001
left, dE = regions, 1e-3
field, trial_median = 0.0, None
while trial_median is None:
    chance = -np.expm1(-exp(-Ea / (field + dE / 2)) / tau0 * dE / ramp)
    flips = rng.binomial(left, chance)
    if left - flips <= regions / 2:
        trial_median = field + dE * (left - regions / 2) / flips
    left -= flips
    field += dE
assert abs(trial_median - Em) < 4 / (2 * density * sqrt(regions)) + 1e-5

# Rough film data used to size neglected effects
thick_nm, dead_nm = 10.0, 0.5
eps_film, eps_dead = 30.0, 25.0
Pr_uC = 20.0
Pr = Pr_uC * 1e-2  # C/m^2


def ramp_with_dead_layer(layer_nm):
    """Nominal fields V/thickness at 25, 50 and 75 % switched, mean-field coupling."""
    depol = Pr * layer_nm / (thick_nm * const.epsilon_0 * eps_dead) / MV_PER_CM
    divider = 1 + layer_nm * eps_film / (thick_nm * eps_dead)

    def rate(x, y):
        local = (x - depol * (1 - 2 * exp(-y[0]))) / divider
        return [exp(-Ea / local) / (ramp * tau0) if local > 0.01 else 0.0]

    events = [lambda x, y, target=t: y[0] - target for t in (log(4 / 3), log(2), log(4))]
    run = solve_ivp(rate, (0, 2.5), [0.0], events=events,
                    rtol=1e-9, atol=1e-12, max_step=0.01)
    assert run.success
    return [e[0] for e in run.t_events], depol


ideal, _ = ramp_with_dead_layer(0.0)
assert np.allclose(ideal, [quarter, Em, three_quarter], atol=2e-5)
coupled, depol = ramp_with_dead_layer(dead_nm)

# Gaussian spread of activation field between regions
spread = 0.10
z = np.linspace(-5, 5, 2001)
weight = np.exp(-z**2 / 2)
weight /= weight.sum()
Ea_set = Ea * (1 + spread * z)


def mixed_survival(E):
    ratio = Ea_set / E
    return np.sum(weight * np.exp(-Ea_set * expn(2, ratio) / ratio / (ramp * tau0)))


mixed = [brentq(lambda E: mixed_survival(E) - s, 0.4, 4) for s in (0.75, 0.5, 0.25)]

# Temperature of use, if the activation field varies as 1/T
T_ref, T_hot = 300.0, 358.0
Em_hot = median_field(Ea * T_ref / T_hot, ramp)

# Zero of the total charge, including the linear dielectric part
zero_charge = brentq(lambda E: const.epsilon_0 * eps_film * E * MV_PER_CM
                     + Pr * (1 - 2 * survival_quadrature(E)), 0.5, 1.5 * Em)

# Series resistance and growth time inside one region
side_um, resistance = 50.0, 100.0
current_density = 2 * Pr_uC * 1e-6 * density * ramp  # A/cm^2
drop_V = current_density * (side_um * 1e-4)**2 * resistance
drop_field = drop_V / (thick_nm * 1e-9) / MV_PER_CM
region_nm, wall_speed = 20.0, 1.0
growth_shift = ramp * region_nm * 1e-9 / wall_speed

# Small devices: scatter of the sample median
small_N = 25
grid = np.linspace(0.2, 3.0, 28001)
accumulated = cumulative_trapezoid(np.exp(-Ea / grid) / (ramp * tau0), grid, initial=0)
draws = np.interp(rng.exponential(size=(40000, small_N)), accumulated, grid)
device_medians = np.median(draws, axis=1)
scatter = device_medians.std()
assert abs(np.median(device_medians) - Em) < 1.5e-3
assert abs(scatter * 2 * density * sqrt(small_N) - 1) < 0.10  # finite-N correction

# Ideal tunnelling through the film (WKB, tilted barrier) and breakdown margin
barrier_eV, mass_ratio = 2.0, 0.3
bias = Em * MV_PER_CM * thick_nm * 1e-9
phi, far = barrier_eV * const.e, max(barrier_eV - bias, 0) * const.e
wkb = (4 * sqrt(2 * mass_ratio * const.m_e) * (phi**1.5 - far**1.5)
       / (3 * const.hbar * const.e * Em * MV_PER_CM))
incident = const.e * 1e23 * 1e8 / 4  # generous metal electron flux, A/cm^2
tunnel_current = incident * exp(-wkb)
breakdown = 4.0
ratio = Ea / breakdown
ramp_breakdown = Ea * expn(2, ratio) / ratio / (tau0 * log(2))
assert abs(median_field(Ea, ramp_breakdown) - breakdown) < 1e-8

print(f"Activation field Ea = {Ea:.1f} MV/cm; tau0 = {tau0*1e9:.1f} ns")
print(f"Ramp rate r = {ramp:.1e} MV/(cm s); thickness = {thick_nm:.0f} nm")
print(f"L = {L:.4f}; exact u = {u:.4f}; J(u) = {J:.4f} (no unit)")
print(f"Exact median field = {Em:.4f} MV/cm")
print(f"Exact median field = {Em*MV_PER_CM:.4e} V/m")
print(f"Film voltage at median = {bias:.4f} V")
print(f"Time from zero field to median = {Em/ramp*1e6:.2f} us")
print(f"Leading root v = {v:.4f}; field = {Ea/v:.4f} MV/cm")
print(f"Leading field too low by {100*(1-u/v):.2f} %; bound {200/u**2:.2f} %")
print(f"With 2/u term: u = {refined:.4f}; field = {Ea/refined:.4f} MV/cm")
print(f"Explicit logs: u = {explicit:.4f}; field = {Ea/explicit:.4f} MV/cm")
print(f"Wrong u + ln u = L: u = {whole_ramp:.4f}; field = {Ea/whole_ramp:.4f} MV/cm")
print(f"Wrong u = L: field = {Ea/L:.4f} MV/cm")
print(f"Quartile fields = {quarter:.4f}, {three_quarter:.4f} MV/cm")
print(f"Quartile width = {three_quarter-quarter:.4f} MV/cm")
print(f"Density at median = {density:.4f} cm/MV")
print(f"Local exponent d ln Em/d ln r = {slope:.5f}; by difference {slope_fd:.5f}")
print(f"Last interval Em^2/Ea = {window:.4f} MV/cm; hazard share = {100*last_share:.1f} %")
print(f"Random trials: {regions} regions, median = {trial_median:.4f} MV/cm")
print(f"Rate equation: median = {ideal[1]:.4f} MV/cm")
print(f"Next-order coefficient at L = 100: {next_coefficient:.3f} (limit -4)")
print("Ramp MV/(cm s) | u | exact MV/cm | leading MV/cm | error % | bound %")
for rate in (1e0, 1e2, 1e4, 1e6, 1e8):
    Lr = log_ratio(Ea, rate)
    ur, vr = exact_u(Lr), leading_u(Lr)
    print(f"{rate:.0e} | {ur:.3f} | {Ea/ur:.4f} | {Ea/vr:.4f} | "
          f"{100*(1-ur/vr):.2f} | {200/ur**2:.2f}")
print("Neglected effects (rough inputs):")
print(f"Ea spread {100*spread:.0f} %: median = {mixed[1]:.4f} MV/cm")
print(f"Ea spread: quartile width = {mixed[2]-mixed[0]:.4f} MV/cm")
print(f"Ea ~ 1/T, {T_ref:.0f} K to {T_hot:.0f} K: median = {Em_hot:.4f} MV/cm")
print(f"Pr = {Pr_uC:.0f} uC/cm2; film permittivity = {eps_film:.0f}")
print(f"Dead layer = {dead_nm:.1f} nm, permittivity = {eps_dead:.0f}")
print(f"Dead layer: depolarizing term = {depol:.4f} MV/cm")
print(f"Dead layer (unscreened, mean field): nominal median field = {coupled[1]:.4f} MV/cm")
print(f"Dead layer (unscreened, mean field): quartile width = {coupled[2]-coupled[0]:.4f} MV/cm")
print(f"Zero of total charge at {zero_charge:.4f} MV/cm")
print(f"Switching current density at median = {current_density:.3f} A/cm2")
print(f"Pad side {side_um:.0f} um, {resistance:.0f} ohm: field loss = {drop_field:.5f} MV/cm")
print(f"Growth over {region_nm:.0f} nm at {wall_speed:.0f} m/s: shift = {growth_shift:.1e} MV/cm")
print(f"{small_N} regions: rms scatter of median = {scatter:.4f} MV/cm")
print(f"Tunnelling: barrier {barrier_eV:.1f} eV, mass {mass_ratio:.1f} m_e")
print(f"Tunnelling: WKB exponent = {wkb:.1f}; current < {tunnel_current:.1e} A/cm2")
print(f"Rough breakdown field = {breakdown:.1f} MV/cm; ratio to median = {breakdown/Em:.2f}")
print(f"Median reaches breakdown at r = {ramp_breakdown:.2e} MV/(cm s)")
print("finished without a failed check")
```

It prints:

```
Activation field Ea = 12.0 MV/cm; tau0 = 1.0 ns
Ramp rate r = 1.0e+04 MV/(cm s); thickness = 10 nm
L = 14.3643; exact u = 9.6543; J(u) = 0.8393 (no unit)
Exact median field = 1.2430 MV/cm
Exact median field = 1.2430e+08 V/m
Film voltage at median = 1.2430 V
Time from zero field to median = 124.30 us
Leading root v = 9.7997; field = 1.2245 MV/cm
Leading field too low by 1.48 %; bound 2.15 %
With 2/u term: u = 9.6274; field = 1.2464 MV/cm
Explicit logs: u = 9.6377; field = 1.2451 MV/cm
Wrong u + ln u = L: u = 11.8888; field = 1.0094 MV/cm
Wrong u = L: field = 0.8354 MV/cm
Quartile fields = 1.1542, 1.3223 MV/cm
Quartile width = 0.1680 MV/cm
Density at median = 3.2075 cm/MV
Local exponent d ln Em/d ln r = 0.08693; by difference 0.08693
Last interval Em^2/Ea = 0.1287 MV/cm; hazard share = 73.2 %
Random trials: 400001 regions, median = 1.2429 MV/cm
Rate equation: median = 1.2430 MV/cm
Next-order coefficient at L = 100: -3.847 (limit -4)
Ramp MV/(cm s) | u | exact MV/cm | leading MV/cm | error % | bound %
1e+00 | 17.723 | 0.6771 | 0.6736 | 0.52 | 0.64
1e+02 | 13.617 | 0.8812 | 0.8740 | 0.82 | 1.08
1e+04 | 9.654 | 1.2430 | 1.2245 | 1.48 | 2.15
1e+06 | 5.934 | 2.0221 | 1.9569 | 3.22 | 5.68
1e+08 | 2.693 | 4.4564 | 4.0348 | 9.46 | 27.58
Neglected effects (rough inputs):
Ea spread 10 %: median = 1.2330 MV/cm
Ea spread: quartile width = 0.2281 MV/cm
Ea ~ 1/T, 300 K to 358 K: median = 1.0578 MV/cm
Pr = 20 uC/cm2; film permittivity = 30
Dead layer = 0.5 nm, permittivity = 25
Dead layer: depolarizing term = 0.4518 MV/cm
Dead layer (unscreened, mean field): nominal median field = 1.1666 MV/cm
Dead layer (unscreened, mean field): quartile width = 0.5555 MV/cm
Zero of total charge at 1.2172 MV/cm
Switching current density at median = 1.283 A/cm2
Pad side 50 um, 100 ohm: field loss = 0.00321 MV/cm
Growth over 20 nm at 1 m/s: shift = 2.0e-04 MV/cm
25 regions: rms scatter of median = 0.0310 MV/cm
Tunnelling: barrier 2.0 eV, mass 0.3 m_e
Tunnelling: WKB exponent = 65.3; current < 1.7e-17 A/cm2
Rough breakdown field = 4.0 MV/cm; ratio to median = 3.22
Median reaches breakdown at r = 6.14e+07 MV/(cm s)
finished without a failed check
```
